# Which order dominates in a one-dimensional nanowire channel, and where do the exponents come from?

**Question.** I am modelling a gate-all-around semiconductor nanowire with one occupied subband, one valley and spin-degenerate electrons. The model parameters are all assumed: an effective mass of 0.2 electron masses, the channel charge on a thin shell of radius 5 nm, a coaxial gate of inner radius 15 nm, and an insulator of relative permittivity 4 between them. I want to compare the line densities 0.05 nm⁻¹ and 0.3 nm⁻¹.

I have read that the $2k_F$ density, the $4k_F$ density and singlet pairing decay as powers of distance, set by two numbers $K_\rho$ and $K_\sigma$. How do I derive these powers in two independent ways? Which order wins at my two densities? What changes if the electrons are spinless?

---

## Answer

Each correlation function below means its envelope, with the oscillating factor removed. An exponent $\eta$ means decay as $x^{-\eta}$ at large $x$ in the ground state.

| Order | Operator | $\eta$ |
|---|---|---|
| $2k_F$ density | $\psi^\dagger_{R\uparrow}\psi_{L\uparrow}$ and its $\downarrow$ partner | $K_\rho+K_\sigma$ |
| $4k_F$ density | $\psi^\dagger_{R\uparrow}\psi^\dagger_{R\downarrow}\psi_{L\downarrow}\psi_{L\uparrow}$ | $4K_\rho$ |
| singlet pairing | $\psi_{R\uparrow}\psi_{L\downarrow}+\psi_{L\uparrow}\psi_{R\downarrow}$ | $1/K_\rho+K_\sigma$ |
| spinless $2k_F$ density | $\psi^\dagger_R\psi_L$ | $2K_0$ |
| spinless pairing | $\psi_R\psi_L$ | $2/K_0$ |

"Dominant" means the smallest $\eta$ among the listed orders, each taken with a nonzero amplitude.

### The common model

Linearise the band at $\pm k_F$, which gives right movers $R$ and left movers $L$ with velocity $v_F$. For each spin $s$ let $\rho_{Rs}$ and $\rho_{Ls}$ be the excess densities, $n_s=\rho_{Rs}+\rho_{Ls}$ and $j_s=\rho_{Rs}-\rho_{Ls}$. Define the charge and spin combinations

$$n_\rho=n_\uparrow+n_\downarrow,\qquad n_\sigma=n_\uparrow-n_\downarrow,$$

and likewise $j_\rho$ and $j_\sigma$. Keep interactions that are quadratic in these densities and local on the length scales of interest. Symmetry under $R\leftrightarrow L$ and under $\uparrow\leftrightarrow\downarrow$ removes the cross terms, so the energy density is

$$\varepsilon=\frac{\pi\hbar}{4}\sum_{\nu=\rho,\sigma}\left(v_{N\nu}n_\nu^2+v_{J\nu}j_\nu^2\right).\tag{1}$$

The two parameters of each sector are

$$v_\nu=\sqrt{v_{N\nu}v_{J\nu}},\qquad K_\nu=\sqrt{v_{J\nu}/v_{N\nu}}.\tag{2}$$

For free electrons all four velocities equal $v_F$ and $K_\rho=K_\sigma=1$.

### Derivation 1: Gaussian fields

**Fields.** For each spin introduce $\phi_s$ and $\theta_s$ with

$$n_s=-\frac{\partial_x\phi_s}{\pi},\qquad j_s=\frac{\partial_x\theta_s}{\pi},\qquad [\phi_s(x),\partial_y\theta_{s'}(y)]=i\pi\,\delta_{ss'}\,\delta(x-y).$$

The bosonization identity for linear branches reads, apart from Klein factors that do not affect the exponents,

$$\psi_{Rs}\propto e^{ik_Fx}e^{-i(\phi_s-\theta_s)},\qquad \psi_{Ls}\propto e^{-ik_Fx}e^{i(\phi_s+\theta_s)}.$$

Set $\phi_{\rho,\sigma}=(\phi_\uparrow\pm\phi_\downarrow)/\sqrt2$ and the same for $\theta$. Then $n_\nu=-\sqrt2\,\partial_x\phi_\nu/\pi$ and $j_\nu=\sqrt2\,\partial_x\theta_\nu/\pi$, and (1) becomes

$$H=\sum_\nu\frac{\hbar}{2\pi}\int dx\left[v_\nu K_\nu(\partial_x\theta_\nu)^2+\frac{v_\nu}{K_\nu}(\partial_x\phi_\nu)^2\right].$$

**Fluctuations.** Drop the index $\nu$ for a moment. The momentum conjugate to $\phi$ is $\Pi=\hbar\,\partial_x\theta/\pi$. With $\phi(x)=\ell^{-1/2}\sum_q\phi_qe^{iqx}$ on a length $\ell$, each mode is a harmonic oscillator:

$$H=\sum_q\left[\frac{\pi vK}{2\hbar}|\Pi_q|^2+\frac{\hbar v q^2}{2\pi K}|\phi_q|^2\right].$$

Its frequency is $v|q|$ and its effective mass is $\hbar/(\pi vK)$. The ground state therefore has

$$\langle|\phi_q|^2\rangle=\frac{\pi K}{2|q|},\qquad \langle|\Pi_q|^2\rangle=\frac{\hbar^2|q|}{2\pi K}.$$

Since $|\Pi_q|^2=\hbar^2q^2|\theta_q|^2/\pi^2$, the second relation gives $\langle|\theta_q|^2\rangle=\pi/(2|q|K)$. The fluctuations of $\theta$ are those of $\phi$ with $K\to1/K$.

Sum over modes with a short-distance cutoff $a_c$, entered as a factor $e^{-a_c|q|}$:

$$\langle[\phi(x)-\phi(0)]^2\rangle=K\int_0^\infty\frac{dq}{q}\,(1-\cos qx)\,e^{-a_cq}=\frac K2\ln\left(1+\frac{x^2}{a_c^2}\right).$$

For a Gaussian variable $A$ of zero mean, $\langle e^{iA}\rangle=e^{-\langle A^2\rangle/2}$. For $x\gg a_c$ this yields

$$\langle e^{i\beta\phi(x)}e^{-i\beta\phi(0)}\rangle\to\left(\frac{a_c}{x}\right)^{K\beta^2/2},\qquad \langle e^{i\beta\theta(x)}e^{-i\beta\theta(0)}\rangle\to\left(\frac{a_c}{x}\right)^{K^{-1}\beta^2/2}.\tag{3}$$

**Operators.** Insert the fermion formulas, leaving out the oscillating factors.

- *$2k_F$ density:* $\psi^\dagger_{R\uparrow}\psi_{L\uparrow}\propto e^{2i\phi_\uparrow}=e^{i\sqrt2\phi_\rho}e^{i\sqrt2\phi_\sigma}$. Both sectors have $\beta^2=2$, so $\eta=K_\rho+K_\sigma$.
- *$4k_F$ density:* the operator is $\propto e^{2i(\phi_\uparrow+\phi_\downarrow)}=e^{i\sqrt8\phi_\rho}$. Here $\beta^2=8$, so $\eta=4K_\rho$, and the spin field has dropped out.
- *Singlet pairing:* $\psi_{R\uparrow}\psi_{L\downarrow}\propto e^{i\sqrt2\theta_\rho}e^{-i\sqrt2\phi_\sigma}$, so $\eta=1/K_\rho+K_\sigma$. The other term has the opposite sign in front of $\phi_\sigma$ and the same exponent.

For one spinless species with the single parameter $K_0$, $\psi^\dagger_R\psi_L\propto e^{2i\phi}$ and $\psi_R\psi_L\propto e^{2i\theta}$. With $\beta^2=4$, (3) gives $2K_0$ and $2/K_0$.

### Derivation 2: energies of a ring

This route uses no boson fields. It counts electrons on a ring of circumference $L$ and reads each exponent from an energy difference.

**Step 1: energy of added electrons.** The levels of one branch are spaced by $2\pi\hbar v_F/L$. Put the chemical potential midway between two levels. Adding $N$ electrons to one branch costs

$$\frac{2\pi\hbar v_F}{L}\sum_{j=1}^{N}\left(j-\tfrac12\right)=\frac{\pi\hbar v_F}{L}N^2,$$

and removing $N$ electrons costs the same. Let $N_\nu$ and $J_\nu$ be the integrals of $n_\nu$ and $j_\nu$ around the ring. The free energy cost is then $(\pi\hbar v_F/4L)\sum_\nu(N_\nu^2+J_\nu^2)$.

Density interactions conserve the electron number of each branch. Shifting a linear branch by whole levels leaves its particle-hole excitations unchanged, so the fluctuation energy is the same for all branch numbers. The uniform part of (1) supplies the remaining cost:

$$\Delta E=\sum_\nu\frac{\pi\hbar v_\nu}{4L}\left(\frac{N_\nu^2}{K_\nu}+K_\nu J_\nu^2\right).\tag{4}$$

**Step 2: the velocity.** An excess density moves a Fermi point by $2\pi\rho_{Rs}$ on the right and by $-2\pi\rho_{Ls}$ on the left. At fixed $x$, each Fermi point $k$ moves according to $\hbar\,\partial_tk=-\partial_x\mu$ with $\mu=\partial\varepsilon/\partial\rho$, which gives

$$\partial_t\rho_{Rs}=-\frac{\partial_x\mu_{Rs}}{2\pi\hbar},\qquad \partial_t\rho_{Ls}=+\frac{\partial_x\mu_{Ls}}{2\pi\hbar}.$$

With (1) these combine into $\partial_tn_\nu=-v_{J\nu}\partial_xj_\nu$ and $\partial_tj_\nu=-v_{N\nu}\partial_xn_\nu$. Waves in sector $\nu$ thus travel at $\sqrt{v_{N\nu}v_{J\nu}}$, which is the $v_\nu$ of (2).

**Step 3: from energy to exponent.** Take each sector to be conformally invariant with velocity $v$. In the plane, a primary operator of scaling dimension $\Delta$ and zero conformal spin has the correlation $|z_1-z_2|^{-2\Delta}$. The map $z=e^{2\pi w/L}$ with $w=v\tau+ix$, where $\tau$ is imaginary time, turns the plane into the ring's space-time and the correlation into

$$\left|\frac L\pi\sinh\frac{\pi(w_1-w_2)}{L}\right|^{-2\Delta}.$$

At large $\tau$ this falls as $e^{-2\pi v\Delta\tau/L}$. Quantum mechanics requires a fall as $e^{-\Delta E\,\tau/\hbar}$, where $\Delta E$ is the energy of the lowest state that the operator reaches. Hence $\Delta E=2\pi\hbar v\Delta/L$. For $L\to\infty$ at equal times the correlation is $x^{-2\Delta}$, so one sector contributes

$$\eta_\nu=2\Delta_\nu=\frac{L\,\Delta E_\nu}{\pi\hbar v_\nu}=\frac14\left(\frac{N_\nu^2}{K_\nu}+K_\nu J_\nu^2\right).\tag{5}$$

The energies add, the correlation functions of the two sectors multiply, and so $\eta=\eta_\rho+\eta_\sigma$.

**Step 4: count.** Each operator changes the branch numbers by known integers.

| Operator | $N_\rho$ | $J_\rho$ | $N_\sigma$ | $J_\sigma$ | $\eta$ from (5) |
|---|---|---|---|---|---|
| $\psi^\dagger_{R\uparrow}\psi_{L\uparrow}$ | 0 | 2 | 0 | 2 | $K_\rho+K_\sigma$ |
| $\psi^\dagger_{R\uparrow}\psi^\dagger_{R\downarrow}\psi_{L\downarrow}\psi_{L\uparrow}$ | 0 | 4 | 0 | 0 | $4K_\rho$ |
| $\psi_{R\uparrow}\psi_{L\downarrow}$ | $-2$ | 0 | 0 | $-2$ | $1/K_\rho+K_\sigma$ |

A spinless ring has one sector with $\Delta E=(\pi\hbar v/2L)(N^2/K_0+K_0J^2)$, so $\eta=\tfrac12(N^2/K_0+K_0J^2)$. The density operator has $N=0$, $J=2$ and gives $2K_0$. The pair operator has $N=-2$, $J=0$ and gives $2/K_0$. Both routes agree.

### Which order dominates

**Spin symmetry fixes $K_\sigma$.** The transverse $2k_F$ spin density contains $\psi^\dagger_{R\uparrow}\psi_{L\downarrow}\propto e^{i\sqrt2\phi_\rho}e^{-i\sqrt2\theta_\sigma}$, with exponent $K_\rho+1/K_\sigma$. The longitudinal one is built from the same operators as the $2k_F$ density and has exponent $K_\rho+K_\sigma$. Spin-rotation symmetry makes the two equal, so $K_\sigma=1$.

The three exponents become $1+K_\rho$, $4K_\rho$ and $1+1/K_\rho$. The $4k_F$ density decays more slowly than the $2k_F$ density when $4K_\rho<1+K_\rho$, that is, when $K_\rho<1/3$. Pairing decays more slowly than the $2k_F$ density when $K_\rho>1$. Therefore:

- $K_\rho<1/3$: the $4k_F$ density dominates;
- $1/3<K_\rho<1$: the $2k_F$ density dominates, tied with the $2k_F$ spin density;
- $K_\rho>1$: singlet pairing dominates the two density orders.

In the spinless case the density dominates for $K_0<1$ and pairing for $K_0>1$.

### Your nanowire

For charge on a shell of radius $r_1$ inside a gate of inner radius $r_2$, the electrostatic energy per length is $\tfrac12V_cn_\rho^2$ with

$$V_c=\frac{e^2}{2\pi\epsilon_r\epsilon_0}\ln\frac{r_2}{r_1}.$$

Adding this to the free energy changes one coefficient of (1), namely $v_{N\rho}=v_F+2V_c/(\pi\hbar)$. The spin sector stays free, so $K_\sigma=1$. With line density $n$, $k_F=\pi n/2$ and $v_F=\hbar k_F/m$,

$$K_\rho=\left(1+\frac{2V_c}{\pi\hbar v_F}\right)^{-1/2}=\left(1+\frac{8n^*}{n}\right)^{-1/2},\qquad n^*=\frac{mV_c}{2\pi^2\hbar^2}.$$

At $n=n^*$ the bracket equals 9 and $K_\rho=1/3$. Lower density means smaller $K_\rho$, so the $4k_F$ density dominates below $n^*$ and the $2k_F$ density above it. Your parameters give $n^*=$ 0.105 nm⁻¹, which lies between your two densities.

| $n$ (nm⁻¹) | $K_\rho$ | $\eta$, $2k_F$ | $\eta$, $4k_F$ | $\eta$, pairing | Dominant |
|---|---|---|---|---|---|
| 0.05 | 0.237 | 1.24 | 0.947 | 5.22 | $4k_F$ density |
| 0.3 | 0.513 | 1.51 | 2.05 | 2.95 | $2k_F$ density |

The $4k_F$ modulation has period $2\pi/(4k_F)=1/n$, which is one electron per period. At your lower density that is 20.0 nm. The $2k_F$ modulation has period $2/n$, which is two electrons per period.

### What each route assumes

**Both routes** assume:

- a long, clean wire at zero temperature, with linear branches;
- density interactions that act as local ones, so $x$ is large compared with the gate radius and with $1/k_F$;
- no umklapp scattering and no spin backscattering, so that (1) is the full energy;
- positive $v_{N\nu}$ and $v_{J\nu}$, so that the ground state is stable.

**Derivation 1** also assumes the bosonization identity for the fermion operators. Given that, the Hamiltonian is quadratic and the correlations follow from oscillator ground states. It needs no conformal invariance.

**Derivation 2** also assumes that each sector is conformally invariant, that the listed operators act as products of primary operators of the two sectors, each of zero conformal spin, and that each reaches the lowest state with its branch numbers. It needs no formula for a fermion operator in terms of boson fields.

The two routes are independent in how they get from (1) to the exponents. They share (1) itself, so their agreement tests that step and leaves the model untested.